# Argon's 3p to d Cooper minimum with and without PAW dipole corrections: a numerical check

```python
"""Cooper minimum of argon (zero of the 3p -> epsilon-d dipole amplitude).

Result under test: all-electron length and velocity amplitudes vanish at one
photon energy; pseudo functions alone displace the zero; one-centre PAW
dipole terms restore it up to partial-wave incompleteness.

Symbols (Hartree atomic units): u = r R(r) radial function, V local potential,
E energy of the d electron, omega = E - E_3p photon energy, rc augmentation
radius, phi and pphi all-electron and pseudo partial waves, proj projectors.
Radial functions are stored by their values at Gauss-Lobatto element nodes.
"""
import numpy as np
from numpy.polynomial import legendre
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.constants import physical_constants
import mpmath

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
Z = 18
DEGREE = 11
EDGES = np.array([0, .1, .25, .5, .8, 1.2, 1.6, 2.0, 2.4, 2.8, 3.2, 4.0]
                 + [4.0 + 1.5 * j for j in range(1, 15)])


def build_grid():
    """Nodes, weights, stiffness int u'v', and gradient int u v'."""
    n = DEGREE
    pn = legendre.Legendre.basis(n)
    x = np.concatenate(([-1.0], np.sort(pn.deriv().roots().real), [1.0]))
    px = pn(x)
    wl = 2 / (n * (n + 1) * px**2)
    d = np.zeros((n + 1, n + 1))
    for i in range(n + 1):
        for j in range(n + 1):
            if i != j:
                d[i, j] = px[i] / (px[j] * (x[i] - x[j]))
    d[0, 0], d[n, n] = -n * (n + 1) / 4, n * (n + 1) / 4
    size = n * (len(EDGES) - 1) + 1
    r, w = np.zeros(size), np.zeros(size)
    stiff, grad = np.zeros((size, size)), np.zeros((size, size))
    for e in range(len(EDGES) - 1):
        half = (EDGES[e + 1] - EDGES[e]) / 2
        s = slice(e * n, e * n + n + 1)
        r[s] = EDGES[e] + half * (x + 1)
        w[s] += half * wl
        stiff[s, s] += d.T @ (wl[:, None] * d) / half
        grad[s, s] += wl[:, None] * d
    return r[1:], w[1:], stiff[1:, 1:], grad[1:, 1:], d   # u(0) = 0


r, w, STIFF, GRAD, D_LOCAL = build_grid()
LENGTH = np.diag(w * r)
VELOCITY = -(GRAD - np.diag(2 * w / r))       # equals omega * LENGTH on shell


def hamiltonian(v, l):
    return 0.5 * STIFF + np.diag(w * (v + l * (l + 1) / (2 * r**2)))


def bound_states(v, l, count):
    root = np.sqrt(w)
    h = hamiltonian(v, l) / np.outer(root, root)
    energy, vec = eigh(h, subset_by_index=[0, count - 1])
    return energy, vec / root[:, None]


def solve_atom(latter):
    """Self-consistent Hartree + Slater exchange for 1s2 2s2 2p6 3s2 3p6."""
    v = -(1 + 17 * np.exp(-1.5 * r)) / r
    for _ in range(250):
        density, kinetic = np.zeros_like(r), 0.0
        for l, count, occ in ((0, 3, 2), (1, 2, 6)):
            energy, u = bound_states(v, l, count)
            density += occ * np.sum(u**2, axis=1)
            t = hamiltonian(np.zeros_like(r), l)
            kinetic += occ * np.trace(u.T @ t @ u)
        v_h = np.linalg.solve(STIFF, w * density / r) / r
        v_x = -1.5 * (3 * density / (4 * np.pi**2 * r**2))**(1 / 3)
        v_new = -Z / r + v_h + v_x
        if latter:
            v_new = np.minimum(v_new, -1 / r)
        change = np.max(np.abs(r * (v_new - v)))
        if change < 1e-8:
            break
        v = v + 0.4 * (v_new - v)
    assert change < 1e-8
    potential = np.sum(w * density * (-Z / r + 0.5 * v_h + 0.75 * v_x))
    return v, -potential / kinetic


def regular_wave(h, s, energy):
    """Regular solution, energy-normalized by its amplitude at the last node."""
    rhs = np.zeros(len(r))
    rhs[-1] = 1.0                              # imposes u'(R) = 2
    u = np.linalg.solve(h - energy * s, rhs)
    end = r[-1]
    k = np.sqrt(2 * (energy + 1 / end - 3 / end**2))
    dk = (-1 / end**2 + 6 / end**3) / k
    amp = np.sqrt(k * u[-1]**2 + (2 + dk * u[-1] / (2 * k))**2 / k)
    return u * np.sqrt(2 / np.pi) / amp


S_PLAIN = np.diag(w)
CORE_NODE = np.argmin(np.abs(r - 0.3))


def local_d_wave(v, energy):
    u = regular_wave(hamiltonian(v, 2), S_PLAIN, energy)
    return u * np.sign(u[CORE_NODE])


def smooth_inside(values, first_power, terms, rc):
    """Replace values at r < rc by an even-step polynomial, matched at rc."""
    e = int(np.argmin(np.abs(EDGES - rc))) - 1
    local = values[e * DEGREE - 1:(e + 1) * DEGREE]
    half = (EDGES[e + 1] - EDGES[e]) / 2
    powers = first_power + 2 * np.arange(terms)
    matrix, target = np.zeros((terms, terms)), np.zeros(terms)
    for m in range(terms):
        target[m] = local[-1]
        for c, p in enumerate(powers):
            factor = np.prod([float(p - j) for j in range(m)])
            matrix[m, c] = factor * rc**(float(p - m))
        local = D_LOCAL @ local / half
    coef = np.linalg.solve(matrix, target)
    inside = r < rc - 1e-9
    out = values.copy()
    out[inside] = sum(a * r[inside]**p for a, p in zip(coef, powers))
    return out


class PawArgon:
    """Pseudo d waves from the inverse PAW transformation (exact outside rc)."""

    def __init__(self, v, u3p, rc, references):
        self.v, self.u3p, self.rc = v, u3p, rc
        self.ps3p = smooth_inside(u3p, 2, 4, rc)
        self.phi = np.array([local_d_wave(v, e) for e in references]).T
        self.pphi = np.array([smooth_inside(f, 3, 4, rc)
                              for f in self.phi.T]).T
        shape = np.where(r < rc, (1 - (r / rc)**2)**2, 0.0)
        weighted = (w * shape)[:, None] * self.pphi
        self.proj = weighted @ np.linalg.inv(self.pphi.T @ weighted)

    def pseudo_wave(self, energy):
        u = local_d_wave(self.v, energy)
        c = np.linalg.solve(self.proj.T @ self.phi, self.proj.T @ u)
        return u - (self.phi - self.pphi) @ c

    def amplitudes(self, energy, operator):
        """Pseudo-only amplitude and one-centre correction."""
        u = self.pseudo_wave(energy)
        centre = (self.phi.T @ operator @ self.u3p
                  - self.pphi.T @ operator @ self.ps3p)
        return u @ operator @ self.ps3p, (self.proj.T @ u) @ centre


class TruncatedPaw(PawArgon):
    """Pseudo d waves from a PAW Hamiltonian truncated to the partial waves."""

    def __init__(self, v, u3p, rc, references):
        super().__init__(v, u3p, rc, references)
        h_ae = hamiltonian(v, 2)
        h_ps = hamiltonian(smooth_inside(v, 0, 3, rc), 2)
        chi = np.array([(e * S_PLAIN - h_ps) @ f
                        for e, f in zip(references, self.pphi.T)]).T
        chi[r > rc + 1e-9] = 0.0
        self.proj = chi @ np.linalg.inv(self.pphi.T @ chi)
        dh = self.phi.T @ h_ae @ self.phi - self.pphi.T @ h_ps @ self.pphi
        q = (self.phi.T @ S_PLAIN @ self.phi
             - self.pphi.T @ S_PLAIN @ self.pphi)
        self.h = h_ps + self.proj @ dh @ self.proj.T
        self.s = S_PLAIN + self.proj @ q @ self.proj.T

    def pseudo_wave(self, energy):
        u = regular_wave(self.h, self.s, energy)
        outside = r > self.rc
        ref = local_d_wave(self.v, energy)     # used only to fix the sign
        return u * np.sign(np.sum((w * u * ref)[outside]))

    def reconstructed_wave(self, energy):
        u = self.pseudo_wave(energy)
        return u + (self.phi - self.pphi) @ (self.proj.T @ u)


def find_zero(function):
    """First sign change for d energies from 0.1 to 3.0 hartree, else nan."""
    grid = np.linspace(0.1, 3.0, 16)
    old = function(grid[0])
    for a, b in zip(grid[:-1], grid[1:]):
        new = function(b)
        if old * new < 0:
            return brentq(function, a, b, xtol=1e-9)
        old = new
    return np.nan


def node_count(u):
    part = u[r < 8.0]
    return int(np.sum(part[1:] * part[:-1] < 0))


# Atomic solver: virial ratio for a homogeneous exchange functional
_, virial = solve_atom(latter=False)
assert abs(virial - 2) < 1e-5
v, _ = solve_atom(latter=True)
levels, orbitals = bound_states(v, 1, 2)
e3p, u3p = levels[1], orbitals[:, 1]
u3p = u3p * np.sign(u3p[np.argmax(np.abs(u3p))])
r_latter = r[np.argmax(np.abs(r * v + 1) < 1e-6)]
assert r_latter > 2.0

# Continuum solver: regular Coulomb function
test_wave = local_d_wave(-1 / r, 1.0)
k1 = np.sqrt(2.0)
coulomb_error = max(
    abs(test_wave[i] - np.sqrt(2 / (np.pi * k1))
        * float(mpmath.re(mpmath.coulombf(2, -1 / k1, k1 * r[i]))))
    for i in (60, 100, 140, 180))
assert coulomb_error < 1e-4


def ae_amplitude(energy, operator):
    return local_d_wave(v, energy) @ operator @ u3p


# Gauge equality for the all-electron functions
for e in (0.5, 1.0, 2.0):
    assert abs(ae_amplitude(e, LENGTH)
               - ae_amplitude(e, VELOCITY) / (e - e3p)) < 1e-4
zero_l = find_zero(lambda e: ae_amplitude(e, LENGTH))
zero_v = find_zero(lambda e: ae_amplitude(e, VELOCITY))
assert abs(zero_l - zero_v) * HARTREE_EV < 0.02

REFERENCES = (0.5, 1.5)
RADII = (1.2, 1.6, 2.0)
MAIN = 1.6
OPERATORS = (("length", LENGTH), ("velocity", VELOCITY))
paw = {rc: PawArgon(v, u3p, rc, REFERENCES) for rc in RADII}
bare, full = {}, {}
for rc in RADII:
    for name, op in OPERATORS:
        bare[name, rc] = find_zero(lambda e: paw[rc].amplitudes(e, op)[0])
        full[name, rc] = find_zero(lambda e: sum(paw[rc].amplitudes(e, op)))
main = paw[MAIN]
truncated = TruncatedPaw(v, u3p, MAIN, REFERENCES)

ae_wave = local_d_wave(v, 1.0)
pseudo_error = np.max(np.abs(main.pseudo_wave(1.0) - ae_wave))
expansion = main.phi @ (main.proj.T @ main.pseudo_wave(1.0))
expansion_error = np.max(np.abs(expansion - ae_wave)[r < MAIN + 1e-9])
rebuilt_error = np.max(np.abs(truncated.reconstructed_wave(1.0) - ae_wave))

# First-order shift from the pseudo amplitude and its slope at the true zero
ps0, centre0 = main.amplitudes(zero_l, LENGTH)
step = 0.01
slope = (main.amplitudes(zero_l + step, LENGTH)[0]
         - main.amplitudes(zero_l - step, LENGTH)[0]) / (2 * step)
estimate = -ps0 / slope * HARTREE_EV
shift = (bare["length", MAIN] - zero_l) * HARTREE_EV
omega0 = zero_l - e3p
ps0v, centre0v = main.amplitudes(zero_l, VELOCITY)

print(f"virial ratio -V/T, no tail correction: {virial:.7f}")
print(f"largest Coulomb-wave error: {coulomb_error:.1e} a.u.")
print(f"3p energy: {e3p:.5f} hartree")
print(f"start of -1/r tail (grid node): {r_latter:.2f} bohr")
print(f"d reference energies: {REFERENCES[0]}, {REFERENCES[1]} hartree")
print(f"main augmentation radius: {MAIN} bohr")
print(f"nodes of 3p, all-electron / pseudo: {node_count(u3p)}"
      f" / {node_count(main.ps3p)}")
print(f"squared norm of pseudo 3p: {np.sum(w * main.ps3p**2):.5f}")
print(f"d wave at 1 hartree, max pseudo difference: {pseudo_error:.2e} a.u.")
print(f"  max two-wave expansion error in sphere: {expansion_error:.2e} a.u.")
print("length amplitudes (a.u.): E/hartree, all-electron, pseudo, corrected")
for e in (0.3, 0.7, 1.0, 1.3, 2.0):
    p, c = main.amplitudes(e, LENGTH)
    print(f"  {e:.1f}  {ae_amplitude(e, LENGTH):.6f}  {p:.6f}  {p + c:.6f}")
print(f"d energy at all-electron zero: {zero_l:.5f} hartree")
print(f"photon energy at all-electron zero: {omega0:.5f} hartree")
print(f"same, length form: {omega0 * HARTREE_EV:.3f} eV")
print(f"same, velocity form: {(zero_v - e3p) * HARTREE_EV:.3f} eV")
print("at the all-electron zero, main radius:")
print(f"  length pseudo amplitude: {ps0:.6f} a.u.")
print(f"  length one-centre term: {centre0:.6f} a.u.")
print(f"  velocity/omega pseudo amplitude: {ps0v / omega0:.6f} a.u.")
print(f"  velocity/omega one-centre term: {centre0v / omega0:.6f} a.u.")
print(f"  slope of length pseudo amplitude: {slope:.5f} a.u./hartree")
print(f"  first-order length shift: {estimate:.4f} eV")
print("zeros: photon energy (eV) and shift from all-electron (eV)")
for name, _ in OPERATORS:
    for rc in RADII:
        for label, table in (("pseudo only", bare), ("corrected", full)):
            z = table[name, rc]
            print(f"  {name}, rc={rc} bohr, {label}: "
                  f"{(z - e3p) * HARTREE_EV:.3f}, "
                  f"{(z - zero_l) * HARTREE_EV:+.4f}")
print("truncated PAW Hamiltonian, main radius, corrected dipole:")
print(f"  max rebuilt d-wave error at 1 hartree: {rebuilt_error:.2e} a.u.")
for name, op in OPERATORS:
    z = find_zero(lambda e: sum(truncated.amplitudes(e, op)))
    left = sum(truncated.amplitudes(zero_l, op))
    print(f"  {name}: amplitude at true zero {left:.6f} a.u., "
          f"first zero shifted {(z - zero_l) * HARTREE_EV:+.4f} eV")

# Pseudo functions, corrected zeros, and first-order shift
assert node_count(u3p) == 1 and node_count(main.ps3p) == 0
assert rebuilt_error < 0.01
for name, _ in OPERATORS:
    assert abs(full[name, MAIN] - zero_l) * HARTREE_EV < 0.05
    residual = sum(abs(full[name, rc] - zero_l) for rc in RADII)
    shifts = [abs(bare[name, rc] - zero_l) for rc in RADII]
    displaced = sum(np.inf if np.isnan(s) else s for s in shifts)
    assert residual < 0.2 * displaced
assert abs(estimate - shift) < 0.15 * abs(shift) + 0.01
print("tests ok")
```

Running it gives:

```
virial ratio -V/T, no tail correction: 2.0000000
largest Coulomb-wave error: 1.3e-06 a.u.
3p energy: -0.53322 hartree
start of -1/r tail (grid node): 2.57 bohr
d reference energies: 0.5, 1.5 hartree
main augmentation radius: 1.6 bohr
nodes of 3p, all-electron / pseudo: 1 / 0
squared norm of pseudo 3p: 0.98129
d wave at 1 hartree, max pseudo difference: 2.68e-01 a.u.
  max two-wave expansion error in sphere: 1.42e-02 a.u.
length amplitudes (a.u.): E/hartree, all-electron, pseudo, corrected
  0.3  1.635613  1.574381  1.635694
  0.7  0.218005  0.163134  0.217960
  1.0  -0.029515  -0.084322  -0.029582
  1.3  -0.123747  -0.180059  -0.123789
  2.0  -0.175048  -0.235167  -0.174853
d energy at all-electron zero: 0.94383 hartree
photon energy at all-electron zero: 1.47704 hartree
same, length form: 40.192 eV
same, velocity form: 40.192 eV
at the all-electron zero, main radius:
  length pseudo amplitude: -0.054643 a.u.
  length one-centre term: 0.054576 a.u.
  velocity/omega pseudo amplitude: 0.191666 a.u.
  velocity/omega one-centre term: -0.192556 a.u.
  slope of length pseudo amplitude: -0.57656 a.u./hartree
  first-order length shift: -2.5789 eV
zeros: photon energy (eV) and shift from all-electron (eV)
  length, rc=1.2 bohr, pseudo only: 40.427, +0.2350
  length, rc=1.2 bohr, corrected: 40.192, -0.0004
  length, rc=1.6 bohr, pseudo only: 37.942, -2.2502
  length, rc=1.6 bohr, corrected: 40.189, -0.0031
  length, rc=2.0 bohr, pseudo only: 33.933, -6.2595
  length, rc=2.0 bohr, corrected: 40.182, -0.0108
  velocity, rc=1.2 bohr, pseudo only: 62.141, +21.9489
  velocity, rc=1.2 bohr, corrected: 40.186, -0.0066
  velocity, rc=1.6 bohr, pseudo only: 53.568, +13.3751
  velocity, rc=1.6 bohr, corrected: 40.150, -0.0421
  velocity, rc=2.0 bohr, pseudo only: 42.008, +1.8160
  velocity, rc=2.0 bohr, corrected: 40.041, -0.1513
truncated PAW Hamiltonian, main radius, corrected dipole:
  max rebuilt d-wave error at 1 hartree: 9.63e-04 a.u.
  length: amplitude at true zero -0.000240 a.u., first zero shifted -0.0114 eV
  velocity: amplitude at true zero -0.001871 a.u., first zero shifted -0.0599 eV
tests ok
```
